\section*{Exact singlet ground state of two electrons in a parabolic dot}

\section{The exact state and why it is the lowest}

\subsection{Result and model}

Two electrons in a plane, each bound by an isotropic parabolic potential of frequency $\omega$ and repelling each other by the Coulomb law, have at $\omega=1$ the ground energy and wavefunction
\begin{equation}
E=3,\qquad
\Psi(\mathbf r_1,\mathbf r_2)\propto(1+r)\,e^{-(r_1^2+r_2^2)/2},\qquad r=|\mathbf r_1-\mathbf r_2| .
\label{eq:result}
\end{equation}
The state is a spin singlet. Its dependence on the relative coordinate is $(1+r)e^{-r^2/4}$; the rest of the Gaussian belongs to the centre of mass. Energies are in effective hartree and lengths in effective bohr, both defined below. The energy 3 is the total: the centre of mass contributes 1 and the relative motion 2.

The model has one isotropic effective mass $m$, in units of the free-electron mass $m_e$, and one relative dielectric constant $\varepsilon$. There is no magnetic field and no spin--orbit coupling, and motion perpendicular to the plane is frozen out. The word exact refers to this model. In ordinary units its Hamiltonian is
\begin{equation}
\mathcal H=\sum_{i=1}^{2}\left[-\frac{\hbar^2}{2m\,m_e}\nabla_i^2
+\frac12 m\,m_e\,\omega_0^2 r_i^2\right]
+\frac{e^2}{4\pi\varepsilon_0\varepsilon\,|\mathbf r_1-\mathbf r_2|},
\label{eq:siham}
\end{equation}
where $\omega_0$ is the angular frequency of the confinement.

Measure lengths in a unit $a^*$ chosen so that the kinetic scale $\hbar^2/(m\,m_e a^{*2})$ equals the Coulomb scale $e^2/(4\pi\varepsilon_0\varepsilon a^*)$. Solving this equality for $a^*$, and calling the common energy $\mathrm{Ha}^*$, gives
\begin{equation}
a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m\,m_e e^2}=\frac{\varepsilon}{m}\,a_0,
\qquad
\mathrm{Ha}^*=\frac{e^2}{4\pi\varepsilon_0\varepsilon a^*}=\frac{m}{\varepsilon^2}\,E_{\mathrm h},
\label{eq:units}
\end{equation}
with $a_0$ the bohr and $E_{\mathrm h}$ the hartree. The oscillator term divided by $\mathrm{Ha}^*$ has the coefficient
\[
\frac{m\,m_e\omega_0^2a^{*2}}{2\,\mathrm{Ha}^*}
=\frac12\left(\frac{\hbar\omega_0}{\mathrm{Ha}^*}\right)^2,
\]
because $m\,m_e a^{*2}=\hbar^2/\mathrm{Ha}^*$. With $\omega=\hbar\omega_0/\mathrm{Ha}^*$, the Hamiltonian becomes
\begin{equation}
H=\sum_{i=1}^{2}\left[-\frac12\nabla_i^2+\frac12\omega^2r_i^2\right]+\frac1r .
\label{eq:ham}
\end{equation}
Thus $\omega=1$ means that the confinement quantum equals the effective hartree. The oscillator length $\sqrt{\hbar/(m\,m_e\omega_0)}$ then equals $a^*$, so kinetic energy, confinement and repulsion are of similar size.

\subsection{Separation of the two motions}

Introduce the centre of mass and the relative coordinate,
\begin{equation}
\mathbf R=\tfrac12(\mathbf r_1+\mathbf r_2),\qquad
\mathbf r=\mathbf r_1-\mathbf r_2 .
\label{eq:coords}
\end{equation}
The chain rule gives $\nabla_1=\frac12\nabla_R+\nabla_r$ and $\nabla_2=\frac12\nabla_R-\nabla_r$. On squaring and adding, the mixed terms cancel:
\begin{equation}
\nabla_1^2+\nabla_2^2=\tfrac12\nabla_R^2+2\nabla_r^2 .
\label{eq:laps}
\end{equation}
The inverse relations are $\mathbf r_1=\mathbf R+\mathbf r/2$ and $\mathbf r_2=\mathbf R-\mathbf r/2$. Here too the mixed terms cancel in the sum of squares:
\begin{equation}
r_1^2+r_2^2=2R^2+\tfrac12r^2 .
\label{eq:squares}
\end{equation}
Multiplying \eqref{eq:laps} by $-\frac12$ and \eqref{eq:squares} by $\frac12\omega^2$ turns \eqref{eq:ham} into $H=H_R+H_r$, with
\begin{align}
H_R&=-\tfrac14\nabla_R^2+\omega^2R^2,\label{eq:hcm}\\
H_r&=-\nabla_r^2+\tfrac14\omega^2r^2+\frac1r .\label{eq:hrel}
\end{align}
The separation is special to the parabola. A quartic confining term, for example, would leave products of $\mathbf R$ and $\mathbf r$.

For each Cartesian component, the determinant of the map from $(x_1,x_2)$ to $(X,x)$ is $\frac12(-1)-\frac12(1)=-1$. Its magnitude is one, so $d^2r_1\,d^2r_2=d^2R\,d^2r$, and no factor enters the normalisation.

The centre-of-mass function $\Phi_0=e^{-\omega R^2}$ satisfies
\[
\nabla_R^2\Phi_0=(4\omega^2R^2-4\omega)\Phi_0 .
\]
One part comes from differentiating the exponential twice. The other comes from the divergence of $-2\omega\mathbf R$, which is $-4\omega$ in two dimensions. Therefore
\begin{equation}
H_R\Phi_0=\left[-\omega^2R^2+\omega+\omega^2R^2\right]\Phi_0=\omega\Phi_0 .
\label{eq:cm}
\end{equation}
The repulsion does not enter this part of the energy.

Exchange of the electrons leaves $\mathbf R$ alone and sends $\mathbf r$ to $-\mathbf r$. In polar coordinates this adds $\pi$ to the angle $\varphi$, so a relative state $u(r)e^{im_\ell\varphi}$ acquires the factor $(-1)^{m_\ell}$. The complete electron wavefunction must be antisymmetric. Even $m_\ell$ therefore goes with the antisymmetric spin singlet, and odd $m_\ell$ with the symmetric spin triplet.

\subsection{The relative wavefunction}

For $m_\ell=0$ the Laplacian is $u''+u'/r$. Write $u=f(r)g(r)$ with $g=e^{-\omega r^2/4}$. The Gaussian is chosen because its second derivative cancels the confinement at large $r$. Since $g'=-\frac12\omega r g$,
\begin{align}
u'&=\left(f'-\tfrac12\omega r f\right)g,\label{eq:first}\\
u''&=\left(f''-\tfrac12\omega f-\tfrac12\omega rf'
-\tfrac12\omega rf'+\tfrac14\omega^2r^2f\right)g .\label{eq:second}
\end{align}
In \eqref{eq:second} the first three terms come from differentiating the bracket in \eqref{eq:first}, and the last two from differentiating $g$. Adding $u'/r=(f'/r-\frac12\omega f)g$ gives
\begin{equation}
\nabla_r^2u=\left(f''+\frac{f'}r-\omega rf'-\omega f+\tfrac14\omega^2r^2f\right)g .
\label{eq:lapu}
\end{equation}
Insert this in $H_ru=\epsilon u$, where $\epsilon$ is the relative energy. The two terms in $r^2f$ cancel, and division by $g$ leaves
\begin{equation}
-f''-\frac{f'}r+\omega rf'+\omega f+\frac fr=\epsilon f .
\label{eq:feq}
\end{equation}

Try the shortest polynomial that can respond to the repulsion, $f=1+ar$. Then $f'=a$ and $f''=0$, and \eqref{eq:feq} reads
\begin{equation}
\frac{1-a}r+(\omega+a)+2\omega a r=\epsilon+\epsilon a r .
\label{eq:powers}
\end{equation}
The constant on the left has one part from $\omega f$ and one from $f/r$. The linear term collects equal parts from $\omega rf'$ and $\omega f$. Equality for every $r$ requires each power to match:
\begin{equation}
a=1,\qquad \epsilon=\omega+a,\qquad \epsilon=2\omega .
\label{eq:conditions}
\end{equation}
The last condition uses $a\ne0$, which the first guarantees. The second and third together give $\omega=a=1$, and hence $\epsilon=2$. A factor of degree one therefore solves the $m_\ell=0$ problem at this frequency and at no other. With \eqref{eq:cm} the total energy is $1+2=3$. The product of the two functions has the exponent $-R^2-r^2/4$, which by \eqref{eq:squares} equals $-(r_1^2+r_2^2)/2$. This is the function in \eqref{eq:result}.

The condition $a=1$ has a local meaning. Where the electrons meet, the potential $1/r$ diverges while the energy stays finite. The kinetic term must cancel the divergence, and in two dimensions a linear rise $1+ar$ contributes $-a/r$. The wavefunction therefore has a cusp: it rises with unit slope from its value at contact. The condition does not involve $\omega$. In three dimensions the Laplacian contains $2u'/r$, the kinetic contribution is $-2a/r$, and the slope would be $1/2$.

\subsection{Why this frequency is special}

A longer polynomial shows what changes at other frequencies. Put $f=\sum_k a_kr^k$ in \eqref{eq:feq}. The first two terms combine as $-\sum_kk^2a_kr^{k-2}$, because $k(k-1)+k=k^2$. The power $r^{-1}$ gives $a_1=a_0$, which is the cusp condition again. The power $r^k$ with $k\ge0$ gives
\begin{equation}
(k+2)^2a_{k+2}=a_{k+1}+\left[\omega(k+1)-\epsilon\right]a_k .
\label{eq:recursion}
\end{equation}
Suppose that the polynomial ends at degree $n\ge1$, so that $a_n\ne0$ and all later coefficients vanish. Setting $k=n$ gives $\epsilon=\omega(n+1)$. Setting $k=n-1$ then gives
\begin{equation}
0=a_n+\left[\omega n-\omega(n+1)\right]a_{n-1}
\quad\Longrightarrow\quad a_n=\omega a_{n-1}.
\label{eq:termination}
\end{equation}
For $n=1$ this is $a_1=\omega a_0$. With $a_1=a_0$ it returns $\omega=1$. One condition fixes the energy and the other fixes the frequency, so a terminating solution needs a tuned dot.

For $n=2$, take $a_0=a_1=1$. Equation \eqref{eq:termination} gives $a_2=\omega$, while \eqref{eq:recursion} at $k=0$ gives $4a_2=1+\omega-3\omega$. Hence $4\omega=1-2\omega$, so $\omega=1/6$ and $\epsilon=3\omega=1/2$. The total energy of this more weakly confined pair is $1/6+1/2=2/3$. Its factor $1+r+r^2/6$ has no zero, and by the argument that follows it too is a ground state.

\subsection{Proof that no level lies lower}

An eigenfunction need not be the ground state. Here the absence of zeros settles the matter. Let $h=-c\nabla^2+V$ with $c>0$, and let $u_0>0$ satisfy $hu_0=\epsilon_0u_0$. Write any admissible function as $\psi=u_0F$, where $F$ may be complex and may depend on angle. Expanding the gradient gives
\begin{equation}
|\nabla\psi|^2=u_0^2|\nabla F|^2+u_0\nabla u_0\cdot\nabla|F|^2+|F|^2|\nabla u_0|^2 .
\label{eq:grad}
\end{equation}
The last two terms are part of a divergence, since
\[
\nabla\cdot\left(|F|^2u_0\nabla u_0\right)
=u_0\nabla u_0\cdot\nabla|F|^2+|F|^2|\nabla u_0|^2+|F|^2u_0\nabla^2u_0 .
\]
They can thus be replaced by the divergence minus $|F|^2u_0\nabla^2u_0$. The eigenvalue equation gives $-c\,u_0\nabla^2u_0=(\epsilon_0-V)u_0^2$. After integration, with the boundary terms absent,
\begin{equation}
\int\left[c|\nabla\psi|^2+(V-\epsilon_0)|\psi|^2\right]d^2r
=c\int u_0^2|\nabla F|^2\,d^2r\ge0 .
\label{eq:identity}
\end{equation}

The boundary terms need a reason because $u_0$ has a cusp. On a small circle of radius $s$ around $r=0$, the flux is at most of order $2\pi s\,|F|^2u_0|u_0'|$. Both $u_0$ and $u_0'$ are finite there, so the flux vanishes with $s$. At large distance, take first functions $\psi$ that vanish outside some radius. Other functions of finite energy are limits of these, and the inequality survives the limit.

Apply \eqref{eq:identity} to $H_r$ at $\omega=1$ with $u_0=(1+r)e^{-r^2/4}$, and to $H_R$ with $\Phi_0=e^{-R^2}$. Both functions are positive. For a general two-electron function, apply each inequality with the other coordinate held fixed and then integrate over that coordinate. The result is
\begin{equation}
\langle H-3\rangle=\langle H_R-1\rangle+\langle H_r-2\rangle\ge0 .
\label{eq:bound}
\end{equation}
Equality requires both factors $F$ to be constant, so the spatial ground state is unique and is the product already found. It is symmetric under exchange, which makes it a singlet. No restriction on spin or angular momentum entered \eqref{eq:bound}, so every triplet lies above 3.

\section{Properties of the state and a GaAs dot}

\subsection{Symbols and results carried over}

The separation of the electrons is $r$ and their centre of mass is $\mathbf R$. Energies are in $\mathrm{Ha}^*=mE_{\mathrm h}/\varepsilon^2$ and lengths in $a^*=\varepsilon a_0/m$. The Hamiltonian is $H_R+H_r$, with $H_R=-\frac14\nabla_R^2+\omega^2R^2$ and $H_r=-\nabla_r^2+\frac14\omega^2r^2+1/r$. At $\omega=1$ the ground state is the product of $e^{-R^2}$, with energy 1, and $u_0=(1+r)e^{-r^2/4}$, with energy 2. Relative states with even angular momentum $m_\ell$ are singlets, and those with odd $m_\ell$ are triplets.

\subsection{Separation, contact and energy balance}

All averages over $u_0^2$ reduce to the integrals
\begin{equation}
I_n=\int_0^\infty r^ne^{-r^2/2}\,dr,\qquad
I_0=\sqrt{\pi/2},\quad I_1=1,\quad I_n=(n-1)I_{n-2},
\label{eq:moments}
\end{equation}
where the recursion follows from one integration by parts. Hence $I_2=I_0$, $I_3=2$, $I_4=3I_0$ and $I_5=8$. The area element supplies a factor $r$, and $(1+r)^2=1+2r+r^2$. With $2I_0=\sqrt{2\pi}$, the radial norm is
\begin{equation}
N=\int_0^\infty r\,u_0^2\,dr=I_1+2I_2+I_3=3+\sqrt{2\pi}=5.507 .
\label{eq:norm}
\end{equation}
The averages follow by shifting the index:
\begin{align}
\langle1/r\rangle&=\frac{I_0+2I_1+I_2}{N}=\frac{2+\sqrt{2\pi}}{N}=0.818,\label{eq:inv}\\
\langle r\rangle&=\frac{I_2+2I_3+I_4}{N}=\frac{4+2\sqrt{2\pi}}{N}=1.637,\label{eq:sep}\\
\langle r^2\rangle&=\frac{I_3+2I_4+I_5}{N}=\frac{10+3\sqrt{2\pi}}{N}=3.182 .\label{eq:rsq}
\end{align}

Without repulsion the relative function would be $e^{-r^2/4}$, with norm $I_1=1$ and mean separation $I_2/I_1=1.253$. The repulsion thus raises the mean separation by about 31\%. It acts more strongly at contact. The normalised density at $r=0$ is proportional to $1/N$ with repulsion and to $1$ without it, with the same constant. The ratio is $1/N=0.182$, so the chance of finding the electrons very close together falls to about 18\% of its free value.

The relative confinement energy is $C=\langle r^2\rangle/4=0.795$, and the repulsion is $W=0.818$. The relative kinetic energy is what remains of the total,
\begin{equation}
T=2-C-W=0.386 .
\label{eq:kin}
\end{equation}
These parts obey a virial relation. Stretch the normalised function to $\lambda u(\lambda r)$. Its mean energy becomes $\lambda^2T+\lambda^{-2}C+\lambda W$, which must be stationary at $\lambda=1$, so
\begin{equation}
2T-2C+W=0 .
\label{eq:virial}
\end{equation}
The values above give $0.772-1.591+0.818$, which is zero within the rounding of the three terms. Without repulsion, $T=C=0.5$. Switching it on lowers the kinetic energy by 0.114 and raises the confinement energy by 0.295. With the 0.818 of repulsion, the net rise is 1.

First-order perturbation theory keeps the free function and predicts a rise of
\begin{equation}
\langle1/r\rangle_{\mathrm{free}}=I_0/I_1=\sqrt{\pi/2}=1.253 .
\label{eq:fo}
\end{equation}
The resulting total, 3.253, is an upper bound, because it is the mean of $H$ in a trial state. It lies 8.4\% above the exact total. The true rise of 1 falls between the repulsion in the free state, 1.253, and that in the final state, 0.818. To see why, multiply the repulsion by a strength $\lambda$ that grows from 0 to 1. The derivative of the ground energy with respect to $\lambda$ is $\langle1/r\rangle_\lambda$. The ground energy is a minimum over functions whose mean energies are linear in $\lambda$. It is therefore concave, and its slope cannot increase. The total rise is the average slope and so lies between the end values.

\subsection{Strong and weak confinement}

For general $\omega$ the free relative function is $e^{-\omega r^2/4}$. The substitution $r=x/\sqrt\omega$ changes \eqref{eq:fo} into $\sqrt{\pi\omega/2}$. For $\omega\gg1$, therefore,
\begin{equation}
E\simeq2\omega+\sqrt{\pi\omega/2},
\label{eq:strong}
\end{equation}
and the repulsion is a small fraction of the total. For $\omega\ll1$ the potential part of $H_r$ dominates. Setting the derivative of $\frac14\omega^2r^2+1/r$ to zero gives $r_0^3=2/\omega^2$. The confinement term is then $1/(2r_0)$, and
\begin{equation}
E\simeq\frac{3}{2r_0}=\frac32\left(\frac{\omega^2}{2}\right)^{1/3},
\label{eq:weak}
\end{equation}
with corrections of order $\omega$ from zero-point motion. Near $r_0$ the potential rises as $\frac34\omega^2(r-r_0)^2$, which with the kinetic term of $H_r$ gives a zero-point energy $\frac{\sqrt3}{2}\omega$; the centre of mass adds $\omega$. At $\omega=1$ the classical minimum is 1.19 and these corrections are 1.87. Their sum, 3.06, is close to the exact 3, but the correction is larger than the leading term. Nor is the mean repulsion, 0.818, a small fraction of the total. The exact state thus lies in neither limit.

The response to a small change of frequency, at fixed mass and dielectric constant, is the mean of $\partial H/\partial\omega$:
\begin{equation}
\frac{dE}{d\omega}=\omega\langle r_1^2+r_2^2\rangle
=\omega\left(2\langle R^2\rangle+\tfrac12\langle r^2\rangle\right).
\label{eq:response}
\end{equation}
The density $e^{-2R^2}$ gives $\langle R^2\rangle=(1/8)/(1/4)=1/2$. At $\omega=1$ the derivative is therefore $1+1.591=2.591$.

\subsection{The lowest triplet}

The short polynomial does not give the triplet at $\omega=1$. Its energy was found numerically by minimising
\begin{equation}
\frac{\int_0^\infty r\left[u'^2+\left(m_\ell^2/r^2+r^2/4+1/r\right)u^2\right]dr}
{\int_0^\infty r\,u^2\,dr}
\label{eq:ray}
\end{equation}
over $r^{|m_\ell|}$ times polynomials of degree up to 43, on $0\le r\le14$. This is a matrix eigenvalue problem. For $|m_\ell|=1$ it gives a relative energy of 2.5965, so the singlet--triplet gap is
\begin{equation}
\Delta=2.5965-2=0.5965 .
\label{eq:gap}
\end{equation}
Without repulsion the gap would be 1. The free triplet function $re^{-r^2/4}$ vanishes at contact and has mean repulsion $I_2/I_3=0.627$, half the singlet value. First-order theory therefore predicts a gap of $1+0.627-1.253=0.373$, which is too small. The singlet gains 0.253 by adjusting its shape to the repulsion, while the triplet, whose electrons already avoid each other, gains 0.030. The difference restores the gap to 0.597.

\subsection{Numbers for an epitaxial GaAs dot}

Consider a GaAs dot formed by filling a droplet-etched nanohole in AlGaAs and burying it far from the surface. Rough typical inputs are $m=0.067$, $\varepsilon=12.9$, a height of 7 nm and a conduction-band offset of 250 meV. Equation \eqref{eq:units} gives
\begin{align}
a^*&=\frac{12.9}{0.067}\times0.05292\ \mathrm{nm}=10.19\ \mathrm{nm},\label{eq:anum}\\
\mathrm{Ha}^*&=\frac{0.067}{12.9^2}\times27211\ \mathrm{meV}=10.96\ \mathrm{meV}.\label{eq:hanum}
\end{align}
The condition $\omega=1$ thus sets $\hbar\omega_0=10.96$ meV. The model singlet energy is $3\times10.96=32.9$ meV, against 21.9 meV without repulsion. Mean repulsion is 8.97 meV, mean separation 16.7 nm and the singlet--triplet gap 6.54 meV. The root-mean-square distance of an electron from the centre is $\sqrt{2.591/2}\,a^*=11.6$ nm. These energies exclude the vertical confinement energy of each electron.

Lateral level spacings of order 10 meV are a rough figure for such dots, so the example is not far from typical, but a given dot will meet $\omega=1$ only approximately. Solving the radial problem again with $\hbar\omega_0$ lower or higher by 10\% shifts the singlet energy by $-2.85$ or $+2.82$ meV. This agrees with \eqref{eq:response}, which gives $0.1\times2.591\times10.96=2.84$ meV. Real dots also have thickness, a finite barrier and an imperfect shape. The estimates below vary one feature at a time, with the confining potential otherwise fixed, and they do not add up to a full theory of the dot.

\subsection{What the planar model leaves out}

\paragraph{Thickness.} Let $\chi(z)$ be the lowest state of a vertical well 7 nm wide and 250 meV deep, with the GaAs mass used throughout. A grid solution puts it at 54.6 meV, with the next level about 141 meV higher. Keeping $\chi$ alone, the repulsion becomes
\begin{equation}
V(r)=\iint\frac{|\chi(z)|^2|\chi(z')|^2}{\sqrt{r^2+(z-z')^2}}\,dz\,dz' ,
\label{eq:soft}
\end{equation}
which is weaker than $1/r$, mostly at small $r$. The radial calculation with $V$ lowers the singlet by 0.73 meV, about 2\% of 32.9 meV. The gap grows from 6.54 to 7.14 meV, so the triplet falls by only 0.13 meV. Its density vanishes at contact, where the repulsion is softened most.

\paragraph{Flattening of the potential.} A parabola rises without limit, while a real barrier does not. Replace $\rho^2/2$ for each electron, at distance $\rho$ from the centre, by $D[1-e^{-\rho^2/(2D)}]$. This has the same curvature at the centre and levels off at $D=(250-54.6)/10.96=17.8$. Averaging the difference over the exact state by quadrature gives $-0.47$ meV to first order; higher orders bring this to about $-0.49$ meV. The more extended triplet falls further, and the gap shrinks by about 0.25 meV.

\paragraph{Band mass.} In the two-band form $\mathcal E(1+\alpha\mathcal E)=\hbar^2k^2/(2m\,m_e)$, the energy $\mathcal E$ grows with the in-plane part of $k^2$ at a rate reduced by $1+2\alpha\mathcal E$. The in-plane mass is thus larger by this factor, evaluated at the vertical energy. With the estimate $\alpha=(1-m)^2/E_g$ and a rough gap $E_g=1520$ meV, the increase is 6.3\%. Solving with the heavier mass lowers the energy by 0.58 meV. This applies a bulk formula at a single energy and ignores the part of the state that lies in the barrier. Solving the two-band well itself gives an increase of about 4\% to 6\%, depending on the barrier parameters, so the shift is known only as 0.4 to 0.6 meV.

\paragraph{Dielectric constant.} The barrier has a smaller constant, roughly 12.0. Using that value everywhere in the repulsion, with $\hbar\omega_0$ kept in meV, raises the energy by 0.66 meV. This sizes the effect but does not treat image charges.

\paragraph{Shape.} Let the stiffness be 10\% larger along $x$ and 10\% smaller along $y$. The relative Hamiltonian gains $(0.1/4)r^2\cos2\varphi$. Its mean vanishes in the circular ground state, as does that of the matching centre-of-mass term. In the triplet states with angular factors $\cos\varphi$ and $\sin\varphi$, the mean of $\cos2\varphi$ is $+\frac12$ and $-\frac12$. The pair therefore splits by $(0.1/4)\langle r^2\rangle$, taken in the triplet, which is 1.27 meV. The lower member moves about 0.6 meV towards the singlet.

\paragraph{Escape and temperature.} Adding the second electron costs $3-1=2\,\mathrm{Ha}^*=21.9$ meV. It therefore lies $250-54.6-21.9=173.5$ meV below the barrier edge, and its amplitude inside the barrier decays over 1.81 nm. Across a 20 nm barrier the tunnelling factor is $e^{-2\times20/1.81}$, about $2.5\times10^{-10}$. Both figures use the GaAs mass in the barrier, but the mass in AlGaAs is larger. With a rough barrier mass of 0.092, and the vertical level recomputed, the decay length is 1.53 nm and the factor about $4\times10^{-12}$, so only its smallness is reliable. It is an exponential factor, not an escape rate. The lowest triplet has two orbital and three spin states, so its population relative to the singlet is
\begin{equation}
\frac{P_{\mathrm t}}{P_{\mathrm s}}=6\,e^{-\Delta/(k_{\mathrm B}\Theta)},
\label{eq:thermal}
\end{equation}
where $\Theta$ is the temperature and $k_{\mathrm B}$ the Boltzmann constant. At 4.2 K the planar gap gives a ratio of about $9\times10^{-8}$. The corrections above, taken one at a time, move it between about $2\times10^{-8}$ and $3\times10^{-7}$, so only its smallness is reliable: a pair in equilibrium is in the singlet. At 77 K the thermal energy, 6.64 meV, matches the gap, and the ratio is 2.2. Higher levels are then occupied as well, and the exact state no longer describes the typical condition of the dot.
